Why Piezoelectric Potential Stays Nearly Constant Along a Bent ZnO Nanowire

**Question.** A ZnO wire stands with its c-axis along its length, clamped at the root and pushed sideways at its tip. The bending moment, and with it the bending strain, falls linearly from the root to zero at the tip. Why does the piezoelectric potential between the stretched and compressed sides not fall in the same way, but stay nearly constant along most of the wire?

**Mechanism**

A potential is produced by charge, and polarization produces bound charge where it changes along its own direction or ends on a surface. The polarization caused by bending stress is proportional to the moment, but it points along the wire. It therefore runs parallel to the side wall and leaves no charge there. Inside the wire it leaves charge in proportion to its rate of change along the axis. The derivative of a linearly varying moment is constant, so every cross-section receives the same charge.

That derivative is the shear force, which equals the tip force in every section. The shear force also acts directly: it produces shear stress, and shear stress polarizes ZnO across the wire. This second contribution is the same in every section too. The interior potential thus follows the shear force, not the moment. The axial polarization must still end at the root, where its size does depend on the moment, so the root is an exception.

**Setting and material law**

Let the wire have a circular section of radius a and a length L much larger than a. The z-axis runs from the clamped root, z = 0, to the tip, z = L, and the positive c-axis points the same way. The tip force F acts along +x. The angle θ is measured from x, and r² = x² + y². The wire is an insulator without free carriers, surrounded by vacuum of permittivity κ0. Strains and rotations are small, the response is linear, and φ is the change of potential caused by the force.

ZnO is elastically isotropic about its c-axis. Away from the ends, take σxx = σyy = σxy = 0, and look for a potential that does not depend on z, so that the axial field vanishes. Both choices are justified below by a complete solution.

With no axial field, zero lateral stress requires

(c11 + c12)εxx + c13εzz = 0,  εxx = εyy.

Hence εxx = −νεzz, with ν = c13/(c11 + c12). The axial stress and electric displacement are then

σzz = c33εzz + 2c13εxx = Yεzz,  Y = c33 − 2νc13,

Dz = e33εzz + 2e31εxx = d33σzz,  d33 = (e33 − 2νe31)/Y.

For the transverse directions, write τ = (σxz, σyz), γ = (γxz, γyz) and E⊥ = −∇φ, where ∇ acts on x and y. Here γ is the engineering shear strain. The material law is

τ = c44γ − e15E⊥,  D⊥ = e15γ + κ11ˢE⊥,

where κ11ˢ is the permittivity at constant strain. Solving the first relation for γ and inserting it into the second gives

γ = τ/c44 + d15E⊥,  D⊥ = d15τ + κ11ᵀE⊥,

d15 = e15/c44,  κ11ᵀ = κ11ˢ + e15²/c44.

The permittivity at constant stress, κ11ᵀ, is the larger one because the material can shear in response to the field.

**From the force to the charge**

The force pushes the tip toward +x, so the side x > 0 is compressed. A section at z carries a moment of magnitude M = F(L − z), and

σzz = −(F/I)x(L − z),  I = ∫x² dA = πa⁴/4.

Equilibrium along x and y, with the lateral stresses zero, reads ∂zτx = ∂zτy = 0. The shear stress is therefore independent of z. Equilibrium along z gives

∂xτx + ∂yτy = −∂zσzz = −Fx/I.

The side wall is free of traction, so n·τ = 0 there, n being the outward normal. These two conditions carry the correct force. Integration by parts gives

∫τx dA = ∮x n·τ ds − ∫x(∂xτx + ∂yτy) dA = 0 + (F/I)∫x² dA = F.

In an insulator the divergence of D vanishes:

d15(−Fx/I) − κ11ᵀ∇²φ + d33(Fx/I) = 0.

This is Poisson's equation,

κ11ᵀ∇²φ = −ρ,  ρ = ρ0x,  ρ0 = (F/I)(d15 − d33).

Here ρ is minus the divergence of the stress-induced part of D. The coordinate z has disappeared. There is no stress-induced wall charge either: n·τ = 0 removes the transverse part, and the axial part has no component along n.

The two coefficients enter with opposite signs because τ has the divergence −Fx/I, while σzz has the axial derivative +Fx/I. In ZnO d15 is negative and d33 positive, so the two contributions add. Within this linear model, a material with d15 = d33 would show no potential away from the ends, whatever the tip force.

**From the charge to the potential**

Since ∇²(xr²) = 8x, the solution inside, regular on the axis and proportional to cosθ, is

φ = αx − (ρ0/8κ11ᵀ)xr².

Outside, the decaying solution is φ = φs(a/r)cosθ, where φs is the surface potential at θ = 0. Continuity at r = a requires

αa − ρ0a³/(8κ11ᵀ) = φs.

Continuity of the radial displacement requires

κ11ᵀ[α − 3ρ0a²/(8κ11ᵀ)] = −κ0φs/a.

The first condition gives α = φs/a + ρ0a²/(8κ11ᵀ). Inserted into the second, it yields

κ11ᵀφs/a − ρ0a²/4 = −κ0φs/a,

so φs = ρ0a³/[4(κ11ᵀ + κ0)]. With ρ0 = 4F(d15 − d33)/(πa⁴),

φs = F(d15 − d33)/[πa(κ11ᵀ + κ0)].

The surface potential is φs cosθ. It contains neither z nor L. For ZnO with its c-axis toward the tip, φs is negative, so the compressed side is negative and the stretched side positive. Reversing the force changes the sign of φs, but it also exchanges the compressed and stretched sides, so the compressed side remains negative. Reversing the c-axis instead makes the compressed side positive.

At a given tip deflection w, the length does enter. The slender-beam relation F = 3YIw/L³ turns the result into

φs = (3/4)Y(a/L)³w(d15 − d33)/(κ11ᵀ + κ0).

A longer wire gives less potential at the same radius and deflection because it needs less force.

**Do these stresses and this potential fit together?**

Strains must derive from a displacement, and the electric field itself strains the crystal. Both requirements can be met at once. Take

ux = (F/YI)[ν(L − z)(x² − y²)/2 + Lz²/2 − z³/6],

uy = (F/YI)ν(L − z)xy,

uz = −(F/YI)x(Lz − z²/2) + w₁(x,y),

with w₁ a warping of the section still to be found. Differentiation gives εzz = −(F/YI)x(L − z), εxx = εyy = −νεzz and γxy = 0, as required. The remaining shears are

γxz = ∂xw₁ − (νF/YI)(x² − y²)/2,

γyz = ∂yw₁ − (νF/YI)xy.

A function w₁ exists if its mixed derivatives agree, which means

∂xγyz − ∂yγxz = −2νFy/(YI).

Now insert γ = τ/c44 − d15∇φ. The curl of a gradient is zero, so the electric term drops out:

∂xτy − ∂yτx = −βFy/I,  β = 2νc44/Y.

Try the quadratic forms τx = (F/I)[A(a² − x²) − By²] and τy = −(F/I)Cxy. Equilibrium requires 2A + C = 1, the curl condition requires C − 2B = β, and the free wall requires A = B + C. The solution is

A = (3 − β)/8,  B = (1 − 3β)/8,  C = (1 + β)/4.

The interior state therefore exists with the piezoelectric coupling included in both directions. Within linear theory, the field changes the warping of the sections but not their stress. Its whole effect on the potential is to replace κ11ˢ by κ11ᵀ.

This displacement does not vanish over the whole root face, so it cannot satisfy a rigid clamp. The actual fields differ from it near the root.

**What happens at the root**

The axial displacement reaches the root with the value Dz = −d33FLx/I. The outward normal there is −z, so the root face carries the bound charge density

σroot = +d33FLx/I,

if the clamp leaves the interior stress unchanged. This charge is proportional to the full root moment. It balances the charge −d33Fx/I per unit volume, summed over the length L. At the tip σzz is zero, so the axial polarization leaves no charge there.

Compared with the d33 charge in a slice of thickness a, the root charge is larger by L/a. It can outweigh the interior charge locally, and it has the opposite sign in ZnO. A grounded metal base supplies compensating charge and holds the root face at zero potential. An insulating base does not.

The electrical part of the disturbance is confined because its potential varies as cosθ across the section. In a source-free region its transverse curvature, of order φ/a², must be balanced by axial curvature of the same order. It therefore decays over a length of order a, an estimate that ignores the slower tail of the field in the vacuum.

**A 600 nm wire**

Take a = 25 nm, L = 600 nm and F = 20 nN, with rough ZnO constants: c11 = 210, c12 = 120, c13 = 105, c33 = 210 and c44 = 43 GPa; e15 = −0.45, e31 = −0.50 and e33 = 1.20 C/m²; κ11ˢ = 8.5κ0 and κ33ˢ = 10κ0. Then

ν = 105/330 = 0.318,  Y = 210 − 2(0.318)(105) = 143 GPa,

d15 = −0.45/(43 × 10⁹) = −10.5 pm/V,

d33 = [1.20 + 2(0.318)(0.50)]/(143 × 10⁹) = 10.6 pm/V.

The two sources are almost equal in size. The coupling raises the transverse permittivity from 8.5κ0 to 9.03κ0. Since 1 pm/V is 10⁻¹² C/N,

φs = (20 × 10⁻⁹)(−21.07 × 10⁻¹²)/[π(25 × 10⁻⁹)(10.03)(8.854 × 10⁻¹²)] = −0.0604 V.

The potential is −60 mV on the compressed side and +60 mV on the stretched side, a difference of 121 mV.

The formula does not describe the ends. For these, the coupled elastic and electrostatic equations were solved by finite elements in r and z, for fields with this angular symmetry. The root was rigidly clamped and the tip force spread evenly over the end face. The base was either a grounded plane or a rigid, non-piezoelectric insulator of permittivity 10κ0. The outer boundary, about 40 radii away, was grounded. The potentials at x = +a are:

z/L; M in nN µm; φ in mV, grounded base; φ in mV, insulating base
0.05; 11.4; −29.5; +29.0
0.10; 10.8; −55.4; −45.8
0.20; 9.6; −60.0; −59.5
0.50; 6.0; −60.4; −60.4
0.90; 1.2; −59.9; −59.9
1.00; 0; −53.7; −53.7

Between z/L = 0.3 and 0.8 the moment falls from 8.4 to 2.4 nN µm. Over the same stretch the potential varies by about 0.1% of its mid-wire value with the grounded base and by about 0.3% with the insulating one. Halving the mesh spacing moved the mid-wire value by about 0.2 mV. The values near the ends are less certain: refining the mesh toward the edges shifts those at z/L = 0.05 and 1.00 by up to about 2 mV. Using κ11ˢ in the formula would have given −63.8 mV, so the coupling correction is resolved.

On the insulating base, the potential at the root edge is opposite in sign to the plateau and several times larger. It is more sensitive to the mesh than the plateau: it is +0.34 V on the mesh used for the table and settles at about +0.36 V when the mesh is refined toward the edge. At the tip the magnitude drops to 54 mV. The charge distribution ends there, and the evenly spread force differs from the interior shear stress; the calculation does not separate these two effects.

**Changing the load**

If the potential follows the shear force, a moment without shear force should produce none in the interior. For a pure tip moment, M is constant, τ = 0 and ∂zσzz = 0, hence ρ = 0. With a moment FL = 12 nN µm along the whole wire and a grounded base, the finite-element potential at mid-wire is −0.06 mV, a thousandth of the value under the tip force. The wire is strongly bent there, but its sides are almost at the same potential.

For a distributed lateral load, the shear force is V(z) = −dM/dz. To leading order in a/L, each section behaves as if V were constant, and F in the formula becomes V(z). A uniform load totalling 20 nN has V = F(1 − z/L), so the potential should now fall linearly while the moment falls quadratically. At z/L = 0.35, 0.50 and 0.70 the formula gives −39.3, −30.2 and −18.1 mV. The finite-element values with a grounded base are −39.2, −30.2 and −18.1 mV. The constant potential is thus a property of the tip load, not of bent wires in general.

**Where a real wire departs from this**

The dimensions and force are of the scale used when a scanning probe bends a nanowire. The largest bending strain is 0.68% and the tip slope is 0.08 rad, so linear theory is a reasonable start. The field on the axis at mid-wire, 0.04 MV/cm, is far below a rough breakdown scale of a few MV/cm. Directly at the root face on a grounded base it is several times larger, about 0.3 MV/cm at three quarters of the radius, and at the sharp clamped edge this model gives no reliable peak value. A conducting probe would impose its own electrical condition near the tip, which is not included here.

The assumption most open to failure is the absence of carriers. ZnO is commonly n-type even without intentional doping. The piezoelectric charge density at x = +a corresponds to 2.1 × 10¹⁷ electrons per cm³. At 300 K the Debye length equals the radius at an electron density of about 2 × 10¹⁶ cm⁻³. A further measure is the potential between axis and surface of a uniformly charged cylinder, ena²/(4κ11ᵀ), for electron density n. It is 0.3 mV at 10¹⁵ cm⁻³ and 31 mV at 10¹⁷ cm⁻³. In the first case the available electrons can hardly alter a 60 mV potential; in the second they can alter it by an amount comparable with itself. These are sizes, not a calculation of the screened potential. For the insulating model to apply, the carrier density itself must be low; the absence of an added dopant is not enough.

Flexoelectricity, polarization produced by a strain gradient, breaks the constancy in another way. Bending makes εzz vary across the wire with the gradient M/(YI), in magnitude. Suppose this produces a transverse polarization P = fκ11ᵀM/(YI), where f is a coupling voltage. A uniformly polarized cylinder has an interior potential φf x/a, and continuity of the radial displacement gives P − κ11ᵀφf/a = κ0φf/a. Hence

φf = Pa/(κ11ᵀ + κ0) = f[κ11ᵀ/(κ11ᵀ + κ0)]Ma/(YI).

This contribution does follow the bending moment. For a rough f of 1 V, its magnitude is 6 mV at the root, if the interior stress is used there, and 3 mV at mid-wire. It would tilt the 60 mV plateau by about a tenth over the full length. At fixed f, its root value relative to φs grows as L/a², so the tilt matters more in long, thin wires.
